# Antibunching and bunching rates of a silicon carbide emitter with a shelf: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Photon autocorrelation of a single emitter with one shelving state.

Result under test, for delay t >= 0:
  g2(t) = 1 - (1+a) exp(-l1 t) + a exp(-l2 t)
  l1, l2 = (S +- sqrt(S^2 - 4 Q))/2
  S = k12+k21+k23+k31,  Q = k31 (k12+k21+k23) + k12 k23
  a = l1 (l2-k31) / (k31 (l1-l2))
States: 1 ground, 2 bright excited, 3 metastable shelf.
kij is the rate from state i to state j. Internal units: 1/us and us.
The example has rough parameters of a silicon vacancy in 4H-SiC.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import curve_fit


def generator(size, transitions):
    """Rate matrix; transitions holds (source, target, rate)."""
    matrix = np.zeros((size, size))
    for source, target, rate in transitions:
        matrix[target, source] += rate
        matrix[source, source] -= rate
    return matrix


def three_level(k12, k21, k23, k31, k32=0.0):
    return generator(3, [(0, 1, k12), (1, 0, k21), (1, 2, k23),
                         (2, 0, k31), (2, 1, k32)])


def steady_state(matrix):
    system = matrix.copy()
    system[-1] = 1.0
    rhs = np.zeros(len(matrix))
    rhs[-1] = 1.0
    return np.linalg.solve(system, rhs)


def closed_form(k12, k21, k23, k31):
    total = k12 + k21 + k23 + k31
    product = k31 * (k12 + k21 + k23) + k12 * k23
    root = np.emath.sqrt(total**2 - 4 * product)
    l1, l2 = (total + root) / 2, (total - root) / 2
    return l1, l2, l1 * (l2 - k31) / (k31 * (l1 - l2))


def g2_formula(t, l1, l2, a):
    return 1 - (1 + a) * np.exp(-l1 * t) + a * np.exp(-l2 * t)


def propagated_g2(matrix, start, bright, step, count):
    """g2 on a uniform delay grid by repeated matrix propagation."""
    jump = expm(matrix * step)
    norm = steady_state(matrix)[bright].sum()
    state, values = np.array(start, float), []
    for _ in range(count):
        values.append(state[bright].sum() / norm)
        state = jump @ state
    return np.array(values)


def peak(l1, l2, a):
    delay = np.log((1 + a) * l1 / (a * l2)) / (l1 - l2)
    return delay, g2_formula(delay, l1, l2, a)


# Symbolic characteristic polynomial from the full rate matrix
p, r, s, d, x = sp.symbols("p r s d x", positive=True)
symbolic = sp.Matrix([[-p, r, d], [p, -r - s, 0], [0, s, -d]])
claimed = x * (x**2 + (p + r + s + d) * x + d * (p + r + s) + p * s)
assert sp.expand(symbolic.charpoly(x).as_expr() - claimed) == 0

# Random rates: time evolution, steady state and bunching condition
rng = np.random.default_rng(7)
worst = 0.0
classes = {"bunching": 0, "ringing": 0, "no bunching": 0}
for _ in range(300):
    rates = 10 ** rng.uniform(-1.5, 1.5, 4)
    k12, k21, k23, k31 = rates
    matrix = three_level(*rates)
    l1, l2, a = closed_form(*rates)
    p2 = steady_state(matrix)[1]
    ksat = k31 * (k21 + k23) / (k23 + k31)
    saturation = k31 / (k31 + k23) * k12 / (k12 + ksat)
    assert abs(p2 / saturation - 1) < 1e-9
    for delay in np.array([0.3, 1.0, 4.0]) / rates.sum():
        direct = expm(matrix * delay)[1, 0] / p2
        error = abs(direct - g2_formula(delay, l1, l2, a)) / (1 + abs(a))
        worst = max(worst, error)
    values, vectors = np.linalg.eig(matrix)
    weights = vectors[1] * np.linalg.solve(vectors, np.array([1.0, 0, 0]))
    order = np.argsort(abs(values))
    if np.max(abs(np.imag(values))) > 1e-7 * rates.sum():
        kind = "ringing"
    elif np.real(weights[order[1]]) > 0:
        kind = "bunching"
    else:
        kind = "no bunching"
    threshold = k21 + (np.sqrt(k12) - np.sqrt(k23))**2
    assert (kind == "bunching") == (k31 < threshold)
    classes[kind] += 1
assert worst < 1e-8
assert min(classes.values()) > 0

# Equal cyclic rates: complex roots and a weak overshoot
ring = propagated_g2(three_level(1, 0, 1, 1), [1, 0, 0], [1], 0.01, 1000)
assert ring.max() > 1 and np.iscomplexobj(closed_form(1, 0, 1, 1)[0])

# Example inputs
k21, k23, k31 = 110.0, 50.0, 6.0
wavelength, zero_phonon = 730e-9, 917e-9
cross_section, waist, temperature = 5e-21, 0.4e-6, 300.0
photon_energy = const.h * const.c / wavelength


def pump_rate(power_mw):
    intensity = 2 * power_mw * 1e-3 / (np.pi * waist**2)
    return cross_section * intensity / photon_energy * 1e-6


k12 = pump_rate(1.0)
rates = (k12, k21, k23, k31)
matrix = three_level(*rates)
l1, l2, a = closed_form(*rates)
lifetime_rate = k21 + k23
p2 = steady_state(matrix)[1]
ksat = k31 * lifetime_rate / (k23 + k31)
t_cross = np.log((1 + a) / a) / (l1 - l2)
t_peak, g_peak = peak(l1, l2, a)
grid = propagated_g2(matrix, [1, 0, 0], [1], 1e-4, 3000)
assert abs(grid.max() - g_peak) < 1e-4
assert abs(np.argmax(grid) * 1e-4 - t_peak) < 1.5e-4
first_above = np.argmax(grid > 1) * 1e-4
assert 0 <= first_above - t_cross < 1.01e-4
slope = expm(matrix * 1e-8)[1, 0] / p2 / 1e-8
assert abs(slope / (l1 * l2 / k31) - 1) < 1e-4

# Slow-shelf approximation and its leading error
gap_rate = k12 + k21 + k23 - k31
l2_approx = k31 + k12 * k23 / gap_rate
epsilon = k12 * k23 / gap_rate**2
weak = 0.5
weak_eigs = np.sort(-np.linalg.eigvals(three_level(weak, k21, k23, k31)).real)
weak_gap = weak + k21 + k23 - k31
weak_error = (weak_eigs[1] - k31) / (weak * k23 / weak_gap) - 1
assert abs(weak_error / (weak * k23 / weak_gap**2) - 1) < 0.02

# Weak and strong pumping, from numerical eigenvalues
low = np.sort(-np.linalg.eigvals(three_level(1e-4, k21, k23, k31)).real)
high = np.sort(-np.linalg.eigvals(three_level(1e6, k21, k23, k31)).real)
assert abs(low[2] - lifetime_rate) < 1e-3 and abs(low[1] - k31) < 1e-3
assert abs(high[2] - 1e6 - k21) < 0.1
assert abs(high[1] - k31 - k23) < 0.1
strong = propagated_g2(three_level(1e6, k21, k23, k31),
                       [1, 0, 0], [1], 2e-5, 10)
assert abs(strong.max() - 1 - k23 / k31) < 0.05
dim = propagated_g2(three_level(1e-4, k21, k23, k31),
                    [1, 0, 0], [1], 1e-3, 500)
assert dim.max() - 1 < 1e-4

# Exchange of pump and crossing rates leaves the curve unchanged
swapped = propagated_g2(three_level(k23, k21, k12, k31),
                        [1, 0, 0], [1], 1e-4, 3000)
swap_difference = np.max(abs(swapped - grid))
assert swap_difference < 1e-9

# Jump simulation: photon times, losses, background and all pairs
cycles = 6_000_000
shelved = rng.random(cycles) < k23 / lifetime_rate
duration = rng.exponential(1 / k12, cycles)
duration += rng.exponential(1 / lifetime_rate, cycles)
duration += shelved * rng.exponential(1 / k31, cycles)
event_times = np.cumsum(duration)
end_time = event_times[-1]
photons = event_times[~shelved]
emission_rate = len(photons) / end_time
assert abs(emission_rate / (k21 * p2) - 1) < 0.01
detected = photons[rng.random(len(photons)) < 0.5]
background = rng.uniform(0, end_time, len(detected) // 9)
rho = len(detected) / (len(detected) + len(background))
clicks = np.sort(np.concatenate([detected, background]))
bin_width, bins = 0.002, 100
edges = np.arange(bins + 1) * bin_width
pairs = np.zeros(bins)
shift = 1
while True:
    delays = clicks[shift:] - clicks[:-shift]
    delays = delays[delays < edges[-1]]
    if delays.size == 0:
        break
    pairs += np.histogram(delays, bins=edges)[0]
    shift += 1
simulated = pairs * end_time / (len(clicks)**2 * bin_width)


def binned_measured(left, fast, slow, amplitude):
    def mean_exp(rate):
        return (np.exp(-rate * left) * -np.expm1(-rate * bin_width)
                / (rate * bin_width))
    return 1 + rho**2 * (-(1 + amplitude) * mean_exp(fast)
                         + amplitude * mean_exp(slow))


residual = simulated - binned_measured(edges[:-1], l1, l2, a)
rms_residual = np.sqrt(np.mean(residual**2))
assert rms_residual < 0.02 and np.max(abs(residual)) < 0.06

# Fit the simulated pairs and recover the rates using the lifetime
fit, _ = curve_fit(binned_measured, edges[:-1], simulated,
                   p0=(150.0, 15.0, 1.0), bounds=(1e-3, 1e4))
f1, f2, fa = fit
fit31 = f1 * f2 / ((1 + fa) * f1 - fa * f2)
fit12 = f1 + f2 - fit31 - lifetime_rate
fit23 = (f1 - fit31) * (f2 - fit31) / fit12
fit21 = lifetime_rate - fit23
for found, true in zip((fit12, fit21, fit23, fit31), rates):
    assert abs(found / true - 1) < 0.15


# Neglected effect: two spin pairs with different crossing rates
def spin_curve(cross_a, cross_b):
    model = generator(5, [(0, 2, k12), (1, 3, k12), (2, 0, k21),
                          (3, 1, k21), (2, 4, cross_a), (3, 4, cross_b),
                          (4, 0, k31 / 2), (4, 1, k31 / 2)])
    excited = steady_state(model)[2:4]
    start = np.zeros(5)
    start[:2] = excited / excited.sum()
    return propagated_g2(model, start, [2, 3], 1e-3, 1000)


reference = g2_formula(np.arange(1000) * 1e-3, l1, l2, a)
assert np.max(abs(spin_curve(k23, k23) - reference)) < 1e-8
spin_a, spin_b = 0.7 * k23, 1.3 * k23
spin_g2 = spin_curve(spin_a, spin_b)
spin_change = np.max(abs(spin_g2 - reference))

# Other neglected effects
optical_fraction = 0.05
opt31 = k31 + optical_fraction * k12
o1, o2, oa = closed_form(k12, k21, k23, opt31)
opt_peak = peak(o1, o2, oa)[1]
shelf_gap = 0.2
thermal = const.k * temperature / const.e
k32 = k23 * np.exp(-shelf_gap / thermal)
thermal_eigs = np.sort(-np.linalg.eigvals(three_level(*rates, k32)).real)
excess = (photon_energy - const.h * const.c / zero_phonon) / const.e
stimulated_ratio = np.exp(-excess / thermal)
vibration_ps = 1.0
vibration_ratio = k12 * vibration_ps * 1e-6
jitter = 0.2e-3
jitter_zero = quad(lambda u: 2 * g2_formula(u * jitter, l1, l2, a)
                   * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 10)[0]

print(f"random rate sets: {classes}")
print(f"largest scaled g2 error, random sets: {worst:.1e}")
print(f"equal cyclic rates, k21=0: peak g2 = {ring.max():.4f}")
print(f"pump wavelength = {wavelength*1e9:.0f} nm")
print(f"assumed cross-section = {cross_section*1e4:.1e} cm2")
print(f"assumed spot radius (1/e2) = {waist*1e9:.0f} nm")
print(f"k12 at 1 mW = {k12:.2f} 1/us")
print(f"k21, k23, k31 = {k21:.1f}, {k23:.1f}, {k31:.1f} 1/us")
print(f"excited lifetime = {1e3/lifetime_rate:.2f} ns")
print(f"shelf lifetime = {1e3/k31:.1f} ns")
print(f"S = {sum(rates):.2f} 1/us; Q = {l1*l2:.1f} 1/us2")
print(f"bunching threshold for k31 = "
      f"{k21+(np.sqrt(k12)-np.sqrt(k23))**2:.2f} 1/us")
print(f"lambda1 = {l1:.2f} 1/us; 1/lambda1 = {1e3/l1:.2f} ns")
print(f"lambda2 = {l2:.2f} 1/us; 1/lambda2 = {1e3/l2:.2f} ns")
print(f"bunching amplitude a = {a:.3f}")
print(f"steady excited population = {p2:.4f}")
print(f"saturation pump rate = {ksat:.2f} 1/us")
print(f"saturation power = {ksat/pump_rate(1):.3f} mW")
print(f"initial slope of g2 = {l1*l2/k31:.1f} 1/us")
print(f"g2 crosses 1 at {t_cross*1e3:.2f} ns")
print(f"g2 peak = {g_peak:.3f} at {t_peak*1e3:.2f} ns")
print(f"slow-shelf D = {gap_rate:.2f} 1/us; epsilon = {epsilon:.4f}")
print(f"slow-shelf lambda2 = {l2_approx:.2f} 1/us")
print("power mW | k12 1/us | lambda1 1/us | lambda2 1/us | a | peak g2")
for power in (0.01, 0.1, 0.3, 1.0, 3.0, 10.0):
    q1, q2, qa = closed_form(pump_rate(power), k21, k23, k31)
    print(f"{power:.2f} | {pump_rate(power):.2f} | {q1:.2f} | "
          f"{q2:.2f} | {qa:.3f} | {peak(q1, q2, qa)[1]:.3f}")
print(f"strong-pump limits: lambda2 = {k31+k23:.1f} 1/us, "
      f"a = {k23/k31:.3f}")
print(f"k12-k23 exchange: largest g2 change = {swap_difference:.1e}")
print(f"simulated excitations = {cycles}; clicks = {len(clicks)}")
print(f"signal fraction = {rho:.3f}; background g2(0) = {1-rho**2:.3f}")
print(f"simulation minus formula: rms = {rms_residual:.4f}, "
      f"max = {np.max(abs(residual)):.4f}")
print(f"fit lambda1, lambda2 = {f1:.2f}, {f2:.2f} 1/us; a = {fa:.3f}")
print(f"recovered k12, k21 = {fit12:.2f}, {fit21:.2f} 1/us")
print(f"recovered k23, k31 = {fit23:.2f}, {fit31:.2f} 1/us")
print(f"spin model crossing rates = {spin_a:.1f}, {spin_b:.1f} 1/us")
print(f"spin model: peak g2 = {spin_g2.max():.3f}, "
      f"largest change = {spin_change:.3f}")
print(f"optical emptying at {optical_fraction:.2f} k12: "
      f"k31 = {opt31:.2f} 1/us")
print(f"  then lambda2 = {o2:.2f} 1/us, peak g2 = {opt_peak:.3f}")
print(f"thermal return, gap {shelf_gap:.1f} eV, {temperature:.0f} K: "
      f"k32 = {k32:.4f} 1/us")
print(f"  change of lambda2 = {thermal_eigs[1]-l2:.4f} 1/us")
print(f"pump energy above {zero_phonon*1e9:.0f} nm line = {excess:.3f} eV")
print(f"stimulated emission / absorption = {stimulated_ratio:.1e}")
print(f"k12 times {vibration_ps:.0f} ps relaxation = {vibration_ratio:.1e}")
print(f"pair jitter {jitter*1e3:.1f} ns rms: g2(0) = {jitter_zero:.3f}")
print("all good")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 74, in <module>
    assert sp.expand(symbolic.charpoly(x).as_expr() - claimed) == 0
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program, not in the physics: sympy's `charpoly` makes a new symbol from the name `x` without its positivity assumption, so its polynomial and the claimed one contained two different symbols and could not cancel. The characteristic polynomial is now computed directly as the determinant of x times the identity minus the rate matrix, with one and the same `x` on both sides. The tested identity, all other tests, all tolerances and the example are unchanged.

Repair:

```diff
@@ -69,8 +69,9 @@
 
 # Symbolic characteristic polynomial from the full rate matrix
-p, r, s, d, x = sp.symbols("p r s d x", positive=True)
+p, r, s, d, x = sp.symbols("p r s d x")
 symbolic = sp.Matrix([[-p, r, d], [p, -r - s, 0], [0, s, -d]])
+determinant = (x * sp.eye(3) - symbolic).det()
 claimed = x * (x**2 + (p + r + s + d) * x + d * (p + r + s) + p * s)
-assert sp.expand(symbolic.charpoly(x).as_expr() - claimed) == 0
+assert sp.expand(determinant - claimed) == 0
 
 # Random rates: time evolution, steady state and bunching condition
```

Output now:

```
random rate sets: {'bunching': 224, 'ringing': 23, 'no bunching': 53}
largest scaled g2 error, random sets: 1.3e-14
equal cyclic rates, k21=0: peak g2 = 1.1630
pump wavelength = 730 nm
assumed cross-section = 5.0e-17 cm2
assumed spot radius (1/e2) = 400 nm
k12 at 1 mW = 73.11 1/us
k21, k23, k31 = 110.0, 50.0, 6.0 1/us
excited lifetime = 6.25 ns
shelf lifetime = 166.7 ns
S = 239.11 1/us; Q = 5054.2 1/us2
bunching threshold for k31 = 112.19 1/us
lambda1 = 215.68 1/us; 1/lambda1 = 4.64 ns
lambda2 = 23.43 1/us; 1/lambda2 = 42.67 ns
bunching amplitude a = 3.260
steady excited population = 0.0868
saturation pump rate = 17.14 1/us
saturation power = 0.234 mW
initial slope of g2 = 842.4 1/us
g2 crosses 1 at 1.39 ns
g2 peak = 3.146 at 12.94 ns
slow-shelf D = 227.11 1/us; epsilon = 0.0709
slow-shelf lambda2 = 22.10 1/us
power mW | k12 1/us | lambda1 1/us | lambda2 1/us | a | peak g2
0.01 | 0.73 | 160.49 | 6.24 | 0.041 | 1.030
0.10 | 7.31 | 165.01 | 8.30 | 0.403 | 1.306
0.30 | 21.93 | 175.46 | 12.47 | 1.161 | 1.840
1.00 | 73.11 | 215.68 | 23.43 | 3.260 | 3.146
3.00 | 219.33 | 347.19 | 38.14 | 6.018 | 5.002
10.00 | 731.10 | 847.67 | 49.43 | 7.687 | 7.025
strong-pump limits: lambda2 = 56.0 1/us, a = 8.333
k12-k23 exchange: largest g2 change = 7.0e-14
simulated excitations = 6000000; clicks = 2289295
signal fraction = 0.900; background g2(0) = 0.190
simulation minus formula: rms = 0.0080, max = 0.0225
fit lambda1, lambda2 = 216.15, 23.35 1/us; a = 3.251
recovered k12, k21 = 73.51, 110.36 1/us
recovered k23, k31 = 49.64, 5.99 1/us
spin model crossing rates = 35.0, 65.0 1/us
spin model: peak g2 = 3.009, largest change = 0.158
optical emptying at 0.05 k12: k31 = 9.66 1/us
  then lambda2 = 27.43 1/us, peak g2 = 2.288
thermal return, gap 0.2 eV, 300 K: k32 = 0.0218 1/us
  change of lambda2 = 0.0181 1/us
pump energy above 917 nm line = 0.346 eV
stimulated emission / absorption = 1.5e-06
k12 times 1 ps relaxation = 7.3e-05
pair jitter 0.2 ns rms: g2(0) = 0.131
all good
```
